# False Soft and Stiff Phonons from Inverting a Sampled Displacement Covariance: a numerical check

```python
"""Result under test: for a classical harmonic crystal the covariance C of the
mass-weighted displacements obeys kT C^-1 = D (dynamical matrix), but with the
sample covariance S of n frames and N degrees of freedom the spectrum of
kT S^-1 is spread by noise governed by q = N/n, giving false soft and stiff modes.
Symbols: w frequency, r = (w_max/w_min)^2, s eigenvalue of S in units kT/w_min^2,
m companion resolvent, n_eff effective number of independent frames.
Hartree atomic units; tests on generic oscillators use w = kT = mass = 1."""
import numpy as np
from scipy import constants
from scipy.linalg import solve_triangular, expm
from scipy.optimize import minimize_scalar

rng = np.random.default_rng(20240)
to_cm = constants.physical_constants['hartree-inverse meter relationship'][0] / 100
to_K = constants.physical_constants['hartree-kelvin relationship'][0]
mass, k_site, k_bond, kT = 5.0e4, 0.01, 0.01, 0.003
N, n = 200, 400


def ring_matrix(size):
    eye = np.eye(size)
    lap = 2 * eye - np.roll(eye, 1, axis=0) - np.roll(eye, -1, axis=0)
    return (k_site * eye + k_bond * lap) / mass


def frames(chol, count):
    white = rng.standard_normal((len(chol), count))
    return np.sqrt(kT) * solve_triangular(chol.T, white, lower=False), white


def frequencies(u):
    s = np.linalg.eigvalsh(u @ u.T / u.shape[1])
    return np.sqrt(kT / s[::-1])


D = ring_matrix(N)
true_w = np.sqrt(np.linalg.eigvalsh(D))
w_min, w_max = true_w[0], true_w[-1]
r = (w_max / w_min) ** 2


# Asymptotic noise theory for the ring
def edges(q):
    """Lower and upper edge of the spectrum of S in units kT/w_min^2."""
    up = minimize_scalar(lambda m: -1 / m + q / np.sqrt((1 + m) * (r + m)),
                         bounds=(-1 + 1e-10, -1e-6), method='bounded',
                         options={'xatol': 1e-11})

    def negative_z(t):
        m = -r / t
        return -(-1 / m - q / np.sqrt((-1 - m) * (-r - m)))
    low = minimize_scalar(negative_z, bounds=(1e-6, 1 - 1e-10),
                          method='bounded', options={'xatol': 1e-11})
    return -low.fun, up.fun


def density(s, q):
    left = np.polymul([s, 1.0], [s, 1.0])
    poly = np.polymul(left, np.polymul([1.0, 1.0], [1.0, r]))
    poly = np.polysub(poly, [q * q, 0.0, 0.0])
    best = 0.0
    for m in np.roots(poly):
        if m.imag > 1e-9:
            miss = s + 1 / m - q / (np.sqrt(1 + m) * np.sqrt(r + m))
            if abs(miss) < 1e-6:
                best = max(best, m.imag / (np.pi * q))
    return best


def weight(a, b, q, points=600):
    theta = (np.arange(points) + 0.5) * np.pi / (2 * points)
    s = a + (b - a) * np.sin(theta) ** 2
    jac = (b - a) * np.sin(2 * theta) * np.pi / (2 * points)
    return sum(density(x, q) * j for x, j in zip(s, jac))


# Closed-form band average against the explicit sum over modes
m_test = -0.4 + 0.3j
explicit = np.mean(1 / ((true_w / w_min) ** 2 + m_test))
assert abs(explicit - 1 / (np.sqrt(1 + m_test) * np.sqrt(r + m_test))) < 1e-9

q = N / n
s_low, s_high = edges(q)
soft_edge, stiff_edge = w_min / np.sqrt(s_high), w_min / np.sqrt(s_low)
soft_frac = weight(1.0, s_high, q)
stiff_frac = weight(s_low, 1 / r, q)
assert abs(soft_frac + stiff_frac + weight(1 / r, 1.0, q) - 1) < 1e-3

# Sampled ring, with and without lattice translations
chol = np.linalg.cholesky(D)
wavevector = 2 * np.pi * np.arange(N // 2 + 1) / N
w_k = np.sqrt((k_site + 4 * k_bond * np.sin(wavevector / 2) ** 2) / mass)
all_w, sym_w = [], []
for rep in range(200):
    u, white = frames(chol, n)
    est = frequencies(u)
    all_w.append(est)
    power = np.mean(np.abs(np.fft.rfft(u, axis=0)) ** 2, axis=1) / N
    sym_w.append(np.sqrt(kT / power))
    if rep == 0:
        noise = np.linalg.eigvalsh(white @ white.T / n)
        ratio = (est / true_w) ** 2
        assert ratio.min() >= (1 - 1e-9) / noise[-1]
        assert ratio.max() <= (1 + 1e-9) / noise[0]
        x = u / np.sqrt(mass)
        force = -k_site * x + k_bond * (np.roll(x, 1, 0) + np.roll(x, -1, 0) - 2 * x)
        f = force / np.sqrt(mass)
        D_reg = -np.linalg.solve(u @ u.T, u @ f.T)
        reg_w = np.sqrt(np.linalg.eigvalsh((D_reg + D_reg.T) / 2))
        assert np.max(np.abs(reg_w / true_w - 1)) < 1e-7
all_w, sym_w = np.array(all_w), np.array(sym_w)
mean_soft, mean_stiff = all_w[:, 0].mean(), all_w[:, -1].mean()
sim_soft = np.mean(all_w < w_min)
sim_stiff = np.mean(all_w > w_max)
assert abs(sim_soft - soft_frac) < 0.01 and abs(sim_stiff - stiff_frac) < 0.01
inflation = np.mean(np.sum(all_w ** 2, axis=1)) / np.trace(D)
inflation_formula = n / (n - N - 1)
assert abs(inflation / inflation_formula - 1) < 0.01
sym_error = np.sqrt(np.mean((sym_w[:, 1:-1] / w_k[1:-1] - 1) ** 2))
assert abs(sym_error * 2 * np.sqrt(n) - 1) < 0.05

# Finite-size deviation of the extreme modes from the edges must shrink with N
big = 600
chol_big = np.linalg.cholesky(ring_matrix(big))
big_w = np.array([frequencies(frames(chol_big, 2 * big)[0])[[0, -1]]
                  for _ in range(16)]).mean(axis=0)
dev_small = abs(np.array([mean_soft / soft_edge, mean_stiff / stiff_edge]) - 1)
dev_big = abs(big_w / np.array([soft_edge, stiff_edge]) - 1)
assert np.all(dev_big < dev_small) and dev_big[0] < 0.02 and dev_big[1] < 0.04
ten = np.array([frequencies(frames(chol, 10 * N)[0])[[0, -1]]
                for _ in range(20)]).mean(axis=0)
ten_low, ten_high = edges(0.1)
assert abs(ten[0] * np.sqrt(ten_high) / w_min - 1) < 0.03
assert abs(ten[1] * np.sqrt(ten_low) / w_min - 1) < 0.03

# One true frequency: Marchenko-Pastur edges
flat = []
for _ in range(10):
    white = rng.standard_normal((400, 800))
    e = np.linalg.eigvalsh(white @ white.T / 800)
    flat.append([e[-1] ** -0.5, e[0] ** -0.5])
flat = np.mean(flat, axis=0)
flat_formula = np.array([1 / (1 + np.sqrt(0.5)), 1 / (1 - np.sqrt(0.5))])
assert np.all(abs(flat / flat_formula - 1) < [0.02, 0.05])

# Too few frames: rank deficiency
few = frames(chol, 150)[0]
s_few = np.linalg.eigvalsh(few @ few.T / 150)
null_modes = int(np.sum(s_few < 1e-10 * s_few[-1]))
assert null_modes == N - 150

# Sign of the bias at both ends, small ring with many frames per mode
D8 = ring_matrix(8)
c8 = kT / np.linalg.eigvalsh(D8)
to_u = np.sqrt(kT) * np.linalg.inv(np.linalg.cholesky(D8)).T
u8 = to_u @ rng.standard_normal((4000, 8, 200))
s8 = np.linalg.eigvalsh(u8 @ np.swapaxes(u8, 1, 2) / 200)
err8 = s8.std(axis=0) / np.sqrt(4000)
bias_top = s8[:, -1].mean() / c8.max() - 1
bias_bottom = s8[:, 0].mean() / c8.min() - 1
assert s8[:, -1].mean() - c8.max() > 5 * err8[-1]
assert c8.min() - s8[:, 0].mean() > 5 * err8[0]

# Quantum variance from the level sum against the coth formula
x_q = w_max / kT
levels = np.arange(400)
boltz = np.exp(-levels * x_q)
level_sum = x_q * np.sum((levels + 0.5) * boltz) / boltz.sum()
quantum_factor = (x_q / 2) / np.tanh(x_q / 2)
assert abs(level_sum - quantum_factor) < 1e-10

# Correlated frames: Langevin oscillators with w = kT = 1
gamma, step, n_corr, N_corr, copies = 0.1, 0.5, 4000, 100, 12
prop = expm(np.array([[0.0, 1.0], [-1.0, -gamma]]) * step)
kick = np.linalg.cholesky(np.eye(2) - prop @ prop.T)
state = rng.standard_normal((2, copies * N_corr))
record = np.empty((n_corr, copies * N_corr))
for i in range(n_corr):
    record[i] = state[0]
    state = prop @ state + kick @ rng.standard_normal(state.shape)
spread = 0.0
for c in range(copies):
    z = record[:, c * N_corr:(c + 1) * N_corr]
    diff = z.T @ z / n_corr - np.eye(N_corr)
    spread += np.sum(diff ** 2) / N_corr / copies


def effective_frames(damping):
    lag = np.arange(n_corr)
    t = lag * step
    freq = np.sqrt(1 - damping ** 2 / 4)
    corr = np.exp(-damping * t / 2) * (np.cos(freq * t)
                                       + damping / (2 * freq) * np.sin(freq * t))
    terms = (n_corr - lag) * corr ** 2
    return n_corr ** 2 / (2 * terms.sum() - terms[0])


n_eff, n_eff_free = effective_frames(gamma), effective_frames(0.0)
spread_formula = (N_corr + 1) / n_eff
assert abs(spread / spread_formula - 1) < 0.06
assert abs(n_eff / (gamma * n_corr * step) - 1) < 0.03
assert abs(n_eff_free - 2) < 0.01

# Undamped trajectory of a fixed-end chain, mass = springs = kT = 1
size, dt, steps = 8, 0.02, 200000
K8 = 3 * np.eye(size) - np.eye(size, k=1) - np.eye(size, k=-1)
d8, modes = np.linalg.eigh(K8)
amp = rng.standard_normal(size) / np.sqrt(d8)
vel = rng.standard_normal(size)
energy = (vel ** 2 + d8 * amp ** 2) / 2
pos, v = modes @ amp, modes @ vel
path = np.empty((steps, size))
acc = -K8 @ pos
for i in range(steps):
    path[i] = pos
    v = v + 0.5 * dt * acc
    pos = pos + dt * v
    acc = -K8 @ pos
    v = v + 0.5 * dt * acc


def path_w(p):
    return np.sqrt(1 / np.linalg.eigvalsh(p.T @ p / len(p))[::-1])


nve_full, nve_half = path_w(path), path_w(path[:steps // 2])
nve_formula = np.sort(np.sqrt(d8 / energy))
assert np.max(abs(nve_full / nve_formula - 1)) < 0.01
assert np.max(abs(nve_half / nve_full - 1)) < 0.02
assert np.max(abs(nve_full / np.sqrt(d8) - 1)) > 0.1


def band(label, a, b):
    print(f"{label}: {a * to_cm:.1f} to {b * to_cm:.1f} cm^-1")


print(f"mass {mass:.0f} m_e; springs {k_site}, {k_bond} Eh/a0^2")
print(f"kT = {kT} Eh = {kT * to_K:.0f} K; N = {N}, n = {n}, q = {q}")
print(f"true band: {w_min:.4e} to {w_max:.4e} Eh; r = {r:.3f}")
band("true band", w_min, w_max)
print(f"hbar w_max/kT = {x_q:.4f}; quantum variance factor = {quantum_factor:.4f}")
band("covariance spectrum, mean extremes of 200 runs", mean_soft, mean_stiff)
band("covariance spectrum, first run", all_w[0, 0], all_w[0, -1])
band("predicted large-N edges", soft_edge, stiff_edge)
print(f"edges of S in kT/w_min^2: {s_low:.5f}, {s_high:.5f}")
print(f"false soft fraction: predicted {soft_frac:.4f}, sampled {sim_soft:.4f}")
print(f"false stiff fraction: predicted {stiff_frac:.4f}, sampled {sim_stiff:.4f}")
print(f"edge deviation N=200: soft {100*dev_small[0]:.2f} %, stiff {100*dev_small[1]:.2f} %")
print(f"edge deviation N={big}: soft {100*dev_big[0]:.2f} %, stiff {100*dev_big[1]:.2f} %")
print(f"mean w^2 inflation: sampled {inflation:.4f}, formula {inflation_formula:.4f}")
shrink = inflation_formula ** -0.5
band("after removing inflation, mean extremes", mean_soft * shrink, mean_stiff * shrink)
band("with lattice translations, mean extremes", sym_w.min(axis=1).mean(),
     sym_w.max(axis=1).mean())
print(f"translation-averaged rms error: {100*sym_error:.2f} %,"
      f" formula {50/np.sqrt(n):.2f} %")
band("force regression, first run", reg_w[0], reg_w[-1])
for per_mode in (2, 10, 100, 1000):
    lo, hi = edges(1 / per_mode)
    band(f"large-N edges at n/N = {per_mode}", w_min / np.sqrt(hi), w_min / np.sqrt(lo))
band("sampled extremes at n/N = 10, N = 200", ten[0], ten[1])
print(f"one frequency, q=0.5: w_est/w0 sampled {flat[0]:.4f}, {flat[1]:.4f}")
print(f"one frequency, q=0.5: w_est/w0 formula {flat_formula[0]:.4f}, {flat_formula[1]:.4f}")
print(f"n = 150 frames, N = 200: null modes of S = {null_modes}")
print(f"N=8, n=200: bias of largest S eigenvalue {100*bias_top:.2f} %,"
      f" smallest {100*bias_bottom:.2f} %")
print(f"Langevin: gamma/w = {gamma}, w*spacing = {step}, frames {n_corr}, N = {N_corr}")
print(f"gamma*T = {gamma*n_corr*step:.1f}; n_eff = {n_eff:.1f}; undamped n_eff = {n_eff_free:.3f}")
print(f"noise spread: sampled {spread:.4f}, formula {spread_formula:.4f},"
      f" if independent {(N_corr+1)/n_corr:.4f}")
print(f"undamped chain (mass=springs=kT=1): N = {size}, frames {steps}, time {steps*dt:.0f}")
print("true w:          " + " ".join(f"{a:.3f}" for a in np.sqrt(d8)))
print("mode energy/kT:  " + " ".join(f"{a:.3f}" for a in energy))
print("w_est half path: " + " ".join(f"{a:.3f}" for a in nve_half))
print("w_est full path: " + " ".join(f"{a:.3f}" for a in nve_full))
print("w sqrt(kT/E_k):  " + " ".join(f"{a:.3f}" for a in nve_formula))
print("all assertions hold")
```

Output:

```
mass 50000 m_e; springs 0.01, 0.01 Eh/a0^2
kT = 0.003 Eh = 947 K; N = 200, n = 400, q = 0.5
true band: 4.4721e-04 to 1.0000e-03 Eh; r = 5.000
true band: 98.2 to 219.5 cm^-1
hbar w_max/kT = 0.3333; quantum variance factor = 1.0092
covariance spectrum, mean extremes of 200 runs: 74.4 to 584.9 cm^-1
covariance spectrum, first run: 72.0 to 580.8 cm^-1
predicted large-N edges: 73.3 to 603.7 cm^-1
edges of S in kT/w_min^2: 0.02643, 1.79494
false soft fraction: predicted 0.1273, sampled 0.1271
false stiff fraction: predicted 0.3761, sampled 0.3770
edge deviation N=200: soft 1.57 %, stiff 3.11 %
edge deviation N=600: soft 0.65 %, stiff 1.81 %
mean w^2 inflation: sampled 2.0084, formula 2.0101
after removing inflation, mean extremes: 52.5 to 412.6 cm^-1
with lattice translations, mean extremes: 95.3 to 228.9 cm^-1
translation-averaged rms error: 2.50 %, formula 2.50 %
force regression, first run: 98.2 to 219.5 cm^-1
large-N edges at n/N = 2: 73.3 to 603.7 cm^-1
large-N edges at n/N = 10: 87.4 to 281.1 cm^-1
large-N edges at n/N = 100: 95.5 to 230.4 cm^-1
large-N edges at n/N = 1000: 97.6 to 221.7 cm^-1
sampled extremes at n/N = 10, N = 200: 88.0 to 278.6 cm^-1
one frequency, q=0.5: w_est/w0 sampled 0.5905, 3.3628
one frequency, q=0.5: w_est/w0 formula 0.5858, 3.4142
n = 150 frames, N = 200: null modes of S = 50
N=8, n=200: bias of largest S eigenvalue 2.71 %, smallest -12.74 %
Langevin: gamma/w = 0.1, w*spacing = 0.5, frames 4000, N = 100
gamma*T = 200.0; n_eff = 199.0; undamped n_eff = 2.000
noise spread: sampled 0.5067, formula 0.5075, if independent 0.0253
undamped chain (mass=springs=kT=1): N = 8, frames 200000, time 4000
true w:          1.059 1.212 1.414 1.629 1.830 2.000 2.129 2.209
mode energy/kT:  2.815 2.178 0.074 1.261 0.442 0.698 1.198 1.611
w_est half path: 0.631 0.821 1.450 1.739 1.946 2.393 2.751 5.196
w_est full path: 0.631 0.821 1.450 1.740 1.945 2.393 2.751 5.196
w sqrt(kT/E_k):  0.631 0.821 1.450 1.740 1.945 2.393 2.752 5.196
all assertions hold
```
